# Critical Thickness of a Single-Domain Ferroelectric Film with Imperfect Electrode Screening

## 1. What bulk energetics gets wrong

A bulk Landau energy gives a ferroelectric the same polarization at every thickness. A designer who relies on it would expect a 3 nm film to store as much charge as a 300 nm film. The error lies in the electrodes. Their screening charge sits slightly behind the film surface, so a short-circuited film still contains a field that opposes its polarization. For a given polarization, that field is stronger in a thinner film, and below a critical thickness it removes the uniformly polarized state.

This thickness limits the single-domain state. Stripe domains can survive in thinner films, as Section 7 shows.

## 2. Model and conventions

The film has thickness $d$ and its normal is $z$. Let $P$ be the soft-mode polarization along $z$. All other polarization along $z$ enters through a background relative permittivity $\varepsilon_b$:

$$D=\varepsilon_0\varepsilon_bE+P .$$

The Landau energy density at zero internal field is

$$f(P)=\tfrac12\alpha P^2+\tfrac14\beta P^4,\qquad \alpha=\frac{T-T_0}{\varepsilon_0C},\qquad \beta>0 .$$

Below $T_0$, $\alpha<0$ and the bulk value is $P_s^2=|\alpha|/\beta$. Strain is fixed and its effect is contained in $\alpha$ and $\beta$. The electrodes are short-circuited and have equal work functions. There is no trapped charge and, for now, no surface energy. This is mean-field theory: fluctuations are left out.

## 3. The cost of screening in a metal

Let $x$ run into electrode $i$, and let $\varphi$ be the potential relative to its interior. In the Thomas-Fermi picture the electron density is $n(1+e\varphi/E_F)^{3/2}$. For small $\varphi$ its change is $\delta n=3ne\varphi/(2E_F)$ and the charge density is $-e\,\delta n$. With lattice permittivity $\varepsilon_i$, Poisson's equation becomes

$$\varphi''=\frac{\varphi}{l_i^2},\qquad l_i^2=\frac{2\varepsilon_0\varepsilon_iE_F}{3ne^2}.$$

The decaying solution is $\varphi=\varphi_se^{-x/l_i}$. At the surface $D=-\varepsilon_0\varepsilon_i\varphi'=\varepsilon_0\varepsilon_i\varphi_s/l_i$, so

$$\varphi_s=\frac{D\lambda_i}{\varepsilon_0},\qquad \lambda_i=\frac{l_i}{\varepsilon_i}.$$

The length $\lambda_i$ is the effective screening length.

The stored energy has two parts. The field contributes $\tfrac12\varepsilon_0\varepsilon_i\varphi'^2$. The electrons contribute kinetic energy $\tfrac12(d\mu/dn)\,\delta n^2$, where $d\mu/dn=2E_F/(3n)$; inserting $\delta n$ gives $\tfrac12\varepsilon_0\varepsilon_i\varphi^2/l_i^2$. Terms linear in $\delta n$ cancel between the electrodes, because electrons are conserved and the chemical potentials are equal. The two quadratic parts are equal here, and $\int_0^\infty e^{-2x/l_i}dx=l_i/2$, so the energy per area is

$$2\cdot\frac{\varepsilon_0\varepsilon_i\varphi_s^2}{2l_i^2}\cdot\frac{l_i}{2}=\frac{\varepsilon_0\varepsilon_i\varphi_s^2}{2l_i}=\frac{\lambda_iD^2}{2\varepsilon_0}.$$

Reversing $D$ leaves this unchanged, so both electrodes together cost $\Lambda D^2/(2\varepsilon_0)$ with $\Lambda=\lambda_1+\lambda_2$.

## 4. Depolarization energy

The field energy of the film's background is $\tfrac12\varepsilon_0\varepsilon_bE^2$ with $E=(D-P)/(\varepsilon_0\varepsilon_b)$. The total energy per area is therefore

$$G(P,D)=d\,f(P)+\frac{d(D-P)^2}{2\varepsilon_0\varepsilon_b}+\frac{\Lambda D^2}{2\varepsilon_0}.$$

Charge flows freely through the short circuit, so $D$ takes the value that minimizes $G$:

$$0=\frac{\partial G}{\partial D}=\frac{d(D-P)}{\varepsilon_0\varepsilon_b}+\frac{\Lambda D}{\varepsilon_0}=Ed+\frac{\Lambda D}{\varepsilon_0}.$$

This says that the voltage around the circuit is zero. Multiplying by $\varepsilon_0\varepsilon_b$ gives $D(d+\varepsilon_b\Lambda)=Pd$, hence

$$D=\frac{Pd}{d+\varepsilon_b\Lambda},\qquad D-P=-\frac{\varepsilon_b\Lambda P}{d+\varepsilon_b\Lambda},\qquad E=-\frac{\Lambda P}{\varepsilon_0(d+\varepsilon_b\Lambda)}.$$

The minus sign marks $E$ as a depolarization field. Inserting these into the last two terms of $G$ gives

$$\frac{P^2}{2\varepsilon_0}\,\frac{\varepsilon_b\Lambda^2d+\Lambda d^2}{(d+\varepsilon_b\Lambda)^2}=\frac{P^2}{2\varepsilon_0}\,\frac{\Lambda d}{d+\varepsilon_b\Lambda}.$$

Dividing $G$ by $d$ leaves a Landau energy with a shifted quadratic coefficient:

$$\frac Gd=\tfrac12A(d)P^2+\tfrac14\beta P^4,\qquad A(d)=\alpha+\frac{\Lambda}{\varepsilon_0(d+\varepsilon_b\Lambda)}.$$

Could $P$ lower its energy by varying with $z$? Write $P=\bar P+p(z)$, where $p$ has zero mean. Since $D$ does not depend on $z$, the background energy gains $\int p^2dz/(2\varepsilon_0\varepsilon_b)$. The quadratic coefficient for $p$ is thus $\alpha+1/(\varepsilon_0\varepsilon_b)$, which exceeds $A(d)$ because $\Lambda/(d+\varepsilon_b\Lambda)<1/\varepsilon_b$. Among profiles that vary only with $z$, the uniform one becomes unstable first.

## 5. The critical thickness

The unpolarized state loses stability against uniform $P$ when $A(d_c)=0$, that is, when $d_c+\varepsilon_b\Lambda=\Lambda/(\varepsilon_0|\alpha|)$. Therefore

$$\boxed{\,d_c=\Lambda\left(\frac{1}{\varepsilon_0|\alpha|}-\varepsilon_b\right),\qquad \varepsilon_0\varepsilon_b|\alpha|<1\,}$$

The condition matters. As $d\to0$ the depolarization coefficient rises no higher than $1/(\varepsilon_0\varepsilon_b)$. If $|\alpha|$ is at least that large, $A$ is negative for every $d>0$ and this continuum model has no critical thickness.

At fixed $\alpha$ and $\varepsilon_b$, $d_c$ is proportional to $\Lambda$ and vanishes for perfect screening. When $\varepsilon_0\varepsilon_b|\alpha|\ll1$, $d_c\approx\Lambda C/(T_0-T)$, which diverges as $T$ approaches $T_0$.

**Polarization.** From $A=0$ at $d_c$, $\Lambda/\varepsilon_0=|\alpha|(d_c+\varepsilon_b\Lambda)$. Hence

$$A(d)=-|\alpha|\left(1-\frac{d_c+\varepsilon_b\Lambda}{d+\varepsilon_b\Lambda}\right)=-|\alpha|\,\frac{d-d_c}{d+\varepsilon_b\Lambda}.$$

Minimizing $G/d$ gives $P^2=-A/\beta$, so above $d_c$

$$P^2=P_s^2\,\frac{d-d_c}{d+\varepsilon_b\Lambda}.$$

**Transition temperature.** Suppose that $C$, $\Lambda$ and $\varepsilon_b$ do not vary with temperature and that the film is thick enough for the result to be positive. Solving $A=0$ for $T$ at fixed $d$ then gives

$$T_c(d)=T_0-\frac{C\Lambda}{d+\varepsilon_b\Lambda}.$$

**Unequal work functions.** A contact potential $V$ changes the circuit condition to $Ed+\Lambda D/\varepsilon_0=V$. With $D=P+\varepsilon_0\varepsilon_bE$ this gives $E(d+\varepsilon_b\Lambda)=V-\Lambda P/\varepsilon_0$. The equation of state $E=\alpha P+\beta P^3$ then becomes

$$AP+\beta P^3=\frac{V}{d+\varepsilon_b\Lambda}.$$

$P=0$ is no longer a solution. The state favoured by $V$ varies smoothly with thickness, while the oppositely polarized state still appears abruptly, at a thickness above $d_c$.

## 6. A first-order Landau energy

Now let $\beta<0$ and add $\gamma P^6/6$ with $\gamma>0$. Put $s=P^2$. The polar and unpolarized states have equal energy when $A/2+\beta s/4+\gamma s^2/6$ has a double root. Its discriminant must vanish:

$$\frac{\beta^2}{16}=4\cdot\frac{\gamma}{6}\cdot\frac A2=\frac{\gamma A}{3}\quad\Rightarrow\quad A_*=\frac{3\beta^2}{16\gamma},\qquad P_*^2=-\frac{3\beta}{4\gamma}.$$

Setting $A(d)=A_*$ replaces $|\alpha|$ by $A_*-\alpha$:

$$d_c=\Lambda\left[\frac1{\varepsilon_0(A_*-\alpha)}-\varepsilon_b\right],\qquad 0<\varepsilon_0\varepsilon_b(A_*-\alpha)<1 .$$

Against uniform changes of $P$, the polar state remains metastable up to $A=\beta^2/(4\gamma)$, where the two roots of $A+\beta s+\gamma s^2=0$ merge. Stability against stripes is a separate question.

## 7. Stripe domains

Stripes alternate the surface charge, which reduces the field they must overcome. To find their onset, add a lateral gradient energy $\tfrac12g(\partial_xP)^2$ and an in-plane relative permittivity $\varepsilon_a$. Take identical electrodes ($l$, $\varepsilon_e$, $\lambda=l/\varepsilon_e$) and put $z=0$ at mid-film. Here $x$ runs in the plane.

For small $P$ and $\varphi$ proportional to $\cos kx$, the equation of state is $(\alpha+gk^2)P=-\partial_z\varphi$. Then

$$D_z=-\varepsilon_0\varepsilon_b\partial_z\varphi+P=\varepsilon_0S\,\partial_z\varphi,\qquad S=\frac1{\varepsilon_0(|\alpha|-gk^2)}-\varepsilon_b .$$

With $S>0$, $\nabla\cdot\mathbf D=0$ reads $S\,\partial_z^2\varphi+\varepsilon_ak^2\varphi=0$. The solution whose $P$ keeps one sign through the thickness is $\varphi\propto\sin qz$ with $q^2=\varepsilon_ak^2/S$.

In the metal the decay constant is $\kappa=\sqrt{k^2+l^{-2}}$, so at the surface $D_z=\varepsilon_0\varepsilon_e\kappa\varphi$. Continuity at $z=d/2$ requires $Sq\cos(qd/2)=\varepsilon_e\kappa\sin(qd/2)$, or

$$d(k)=\frac2q\arctan\frac{Sq}{\varepsilon_e\kappa}.$$

As $k\to0$ this tends to $2\lambda S_0=d_c$, where $S_0$ is $S$ at $k=0$. To order $k^2$ there are three corrections:

- $S\approx S_0+gk^2/(\varepsilon_0\alpha^2)$, the gradient cost.
- $1/\kappa\approx l(1-k^2l^2/2)$, the shorter decay in the metal.
- $\arctan y\approx y(1-y^2/3)$ with $y^2\approx S_0\varepsilon_a\lambda^2k^2=\varepsilon_ad_c\lambda k^2/2$.

Together they give

$$\frac{d(k)}{d_c}\approx1+k^2\left[\frac{g}{\varepsilon_0\alpha^2S_0}-\frac{l^2}{2}-\frac{\varepsilon_ad_c\lambda}{6}\right].$$

A negative bracket is sufficient for stripes to appear in films thinner than $d_c$. A positive bracket does not in general exclude a lower threshold at larger $k$. With the electrodes, $\varepsilon_b$ and $g$ of the worked film below and $\varepsilon_a$ just under its break-even value, such a case was found at $\varepsilon_0\varepsilon_b|\alpha|=0.97$, where $d_c$ is far below one lattice cell, but not at values tried between 0.03 and 0.9.

## 8. A worked film

The parameters are round values in the rough regime of compressively strained BaTiO$_3$ between SrRuO$_3$ electrodes at 300 K: $T_0=1000$ K, $C=1.5\times10^5$ K, $P_s=35$ uC/cm2, $\varepsilon_b=7$, $l=0.08$ nm and $\varepsilon_e=8$.

Each electrode has $\lambda=0.08/8=0.01$ nm, so $\Lambda=0.02$ nm. Next, $1/(\varepsilon_0|\alpha|)=C/(T_0-T)=1.5\times10^5/700=214.3$, and $\varepsilon_0\varepsilon_b|\alpha|=7/214.3=0.033$ satisfies the condition. Then

$$d_c=0.02\,(214.3-7)\ \text{nm}=4.1\ \text{nm}.$$

A finite-element calculation with the same parameters, which resolves the potential in film and electrodes and leaves $P(z)$ free, also gives 4.1 nm. Such short screening lengths matter because the formula multiplies their sum, 0.02 nm, by about 200.

For a 6 nm film, $\varepsilon_b\Lambda=0.14$ nm and

$$P=35\sqrt{\frac{6-4.146}{6.14}}=19.2\ \text{uC/cm2}.$$

The depolarization field is $-0.71$ MV/cm. Each interface carries a step of 0.21 V, and the two steps balance the 0.42 V across the film. The temperature below which uniform polarization can appear falls to $1000-1.5\times10^5\times0.02/6.14=511$ K. Stripes are less strongly depolarized and can set in at a higher temperature, so this is the transition of the single-domain state only.

## 9. What the neglected effects do

**Stripes** are the largest of the corrections estimated here. With $g=5\times10^{-11}$ m$^3$/F and $\varepsilon_a=200$, the bracket in Section 7 is negative, since it changes sign at $\varepsilon_a\approx14$. Minimizing $d(k)$ puts the stripe onset at 1.8 nm. Including the same gradient cost along $z$ raises it to 2.0 nm. The period at the first of these onsets is 2.9 nm, about seven lattice cells, so the continuum estimate is rough.

Just above $d_c$ the uniform state is itself unstable to stripes. Linearizing about it replaces $\alpha$ by $\alpha+3\beta P^2$. A numerical scan over $k$, with $\varepsilon_a$ held fixed, the gradient cost along $z$ included and linear screening, finds local stability above 5.3 nm. This figure depends on rough inputs: it runs from 5.0 to 5.6 nm for $\varepsilon_a$ from 100 to 400, from 5.6 to 5.0 nm when $g$ is halved or doubled, and becomes 5.4 nm with the nonlinear screening described below.

The 6 nm film passes that test, yet it is not in its lowest state. Take a trial stripe $P=P_1\psi(z)\cos kx$ with $\langle\psi^2\rangle=1$, and let $w$ be its quadratic coefficient. Averaging $\cos^2kx$ to $1/2$ and $\cos^4kx$ to $3/8$ gives the energy density

$$u=\frac{wP_1^2}{4}+\frac{3\beta\langle\psi^4\rangle P_1^4}{32},\qquad u_{\min}=-\frac{w^2}{6\beta\langle\psi^4\rangle},$$

the minimum lying at $P_1^2=-4w/(3\beta\langle\psi^4\rangle)$. The result is $-3.8$ J/cm3, against $-A^2/(4\beta)=-1.5$ J/cm3 for the uniform state. Within this model the single-domain 6 nm film is metastable.

**Nonlinear screening.** With the chosen $l$ and $\varepsilon_e$, a carrier density of $1.2\times10^{22}$ cm$^{-3}$ gives $E_F=3ne^2l^2/(2\varepsilon_0\varepsilon_e)=0.26$ eV by the formula of Section 3, so a step of 0.21 V is not small. The second-order $d_c$ is unaffected, because $P\to0$ there. At 6 nm, full Thomas-Fermi screening gives steps of 0.20 V on the accumulation side and 0.23 V on the depletion side. Corrections quadratic in $D$ have opposite signs on the two sides and, for identical electrodes, cancel in the sum. The polarization drops only from 19.2 to 18.8 uC/cm2. The Thomas-Fermi picture assumes a potential that varies slowly over $1/k_F$. For a single parabolic band at this density, $1/k_F=(3\pi^2n)^{-1/3}=0.14$ nm, which is longer than $l$. The chosen $l$ is therefore best read as an effective parameter.

**Electrode temperature.** Thermal smearing at 300 K lengthens $l$ by 0.4 %, and $d_c$ by the same fraction at fixed $\alpha$.

**Surface energy.** A cost $gP^2/(2\delta)$ per face adds $gP^2/(\delta d)$ to the energy density, hence about $2g/(\delta d)$ to $A$. With $\delta=1$ nm, the resolved profile gives $d_c=4.3$ nm.

**Order of the transition.** Keep $\alpha$ and $P_s$ fixed, and take $\beta=-3\times10^9$ m$^5$/(F C$^2$) and $\gamma=5.96\times10^{10}$ m$^9$/(F C$^4$). The energies of the uniform states then cross at 3.9 nm, where $P$ jumps by 19 uC/cm2. This comparison leaves out stripes, which can make the polar state unstable there. Linear screening is also less secure at such a jump.

**Tunnelling.** For a rough 1 eV barrier and the free-electron mass, the tunnelling factor at $d_c$ is about $e^{-42}$. At short circuit and in equilibrium there is no net current. The electron tails that reach from the electrodes into the film are not modelled, and they can change $\Lambda$.

## 10. Beside real films

Ferroelectric behaviour in strained BaTiO$_3$ films a few nanometres thick is established, so the model's 4.1 nm has a sensible size but is not a measured limit. The chosen $T_0$ lies far above the roughly 400 K of unstrained BaTiO$_3$; it stands for strong compressive strain. An uncertain input is $\Lambda$, which depends on bonding and ionic displacements at the interface. At fixed $\alpha$ and $\varepsilon_b$, doubling it doubles $d_c$ to 8.3 nm. The quartic energy is also a simplification, because in strained BaTiO$_3$ higher powers of $P$ can matter more than $P^4$. If a $P^6$ term alone limited the polarization, with $\alpha$ and $P_s$ unchanged, $d_c$ would stay the same, but $P/P_s$ would be the fourth root of $(d-d_c)/(d+\varepsilon_b\Lambda)$ instead of its square root. The 6 nm film would then hold about 26 uC/cm2 instead of 19. Real films can also break the single-domain assumption, and for these parameters that moves the onset of polar order from 4.1 to about 2 nm. A device that needs a uniform, switchable polarization should therefore not be sized by $d_c$ alone: in the quartic model used here, local stability already requires roughly 5 to 5.6 nm, depending on $g$ and $\varepsilon_a$, and the lowest-energy state may still be striped. Unequal work functions raise the limit further: a contact potential of 0.1 V delays the oppositely polarized uniform state to about 6.5 nm. The numerical output lists the values used.

## Numbers as computed

```
INPUTS (round, rough regime)
temperature of use: 300 K
T0 of strained film: 1000 K
Curie constant: 1.50e+05 K
bulk polarization P_s: 35.0 uC/cm2
background permittivity eps_b: 7
in-plane permittivity eps_a: 200
Thomas-Fermi length: 0.080 nm
electrode lattice permittivity: 8
electrode carrier density: 1.20e+22 cm^-3
gradient coefficient g: 5.0e-11 m^3/F
extrapolation length: 1.0 nm
CRITICAL THICKNESS
alpha: -5.2706e+08 m/F
beta: 4.3025e+09 m^5/(F C^2)
eps0*eps_b*|alpha|: 0.0327
Lambda, both electrodes: 0.0200 nm
1/(eps0*|alpha|): 214.29
d_c, formula: 4.146 nm
d_c, finite elements: 4.144 nm
d_c if eps_b is dropped: 4.286 nm
FILM OF THE EXAMPLE
thickness: 6.0 nm
polarization: 19.23 uC/cm2
depolarization field: -0.708 MV/cm
potential step per interface: 0.212 V
transition temperature: 511.4 K
NEGLECTED EFFECTS
stripe onset, lateral gradient: 1.78 nm
stripe period at that onset: 2.93 nm
stripe onset, vertical gradient too: 2.01 nm
break-even in-plane permittivity: 13.7
uniform state locally stable above: 5.31 nm
uniform energy density, example film: -1.472 J/cm3
trial stripe energy density, same film: -3.793 J/cm3
trial stripe period: 5.24 nm
electrode Fermi energy: 0.261 eV
nonlinear step, accumulation side: 0.196 V
nonlinear step, depletion side: 0.227 V
polarization, nonlinear screening: 18.76 uC/cm2
thermal change of screening length: 0.42 %
d_c with surface term: 4.331 nm
first-order case, beta: -3.0e+09 m^5/(F C^2)
first-order case, gamma: 5.961e+10 m^9/(F C^4)
first-order case, d_c at coexistence: 3.927 nm
first-order case, metastable limit: 3.859 nm
first-order case, polarization jump: 19.4 uC/cm2
rough tunnel barrier: 1.0 eV
tunnelling exponent at d_c: 42.5
```
